# Symmetries and zero-argument reductions of the two 12j symbols: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: the 12j symbol of the first kind (Moebius ladder) has 16
# argument permutations and that of the second kind (cube) has 48, all without
# sign in the phase convention used here; with one zero argument the symbols
# reduce to a 9j symbol or to a product of two 6j symbols.
# Arguments are stored as DOUBLED spins in the order j1..j4, k1..k4, l1..l4.
# Each graph vertex is a triad of arguments; each argument is a graph edge.
import itertools
from functools import lru_cache
from math import factorial, sqrt
import random
import numpy as np
from sympy import Rational
from sympy.physics.wigner import wigner_3j, wigner_6j

random.seed(7)
NAMES = ["j1", "j2", "j3", "j4", "k1", "k2", "k3", "k4", "l1", "l2", "l3", "l4"]
TRIADS = {
    "ladder": [(0, 1, 8), (1, 2, 9), (2, 3, 10), (3, 4, 11),
               (4, 5, 8), (5, 6, 9), (6, 7, 10), (7, 0, 11)],
    # cube columns are ordered by the three edge directions
    "cube": [(0, 1, 8), (2, 1, 9), (2, 3, 10), (0, 3, 11),
             (4, 5, 8), (6, 5, 9), (6, 7, 10), (4, 7, 11)]}


def sign(doubled_exponent):
    assert doubled_exponent % 2 == 0
    return -1 if (doubled_exponent // 2) % 2 else 1


def admissible(a, b, c):
    return (a + b + c) % 2 == 0 and abs(a - b) <= c <= a + b


def delta(a, b, c):
    f = factorial
    return (f((a + b - c) // 2) * f((a - b + c) // 2) * f((b + c - a) // 2)
            / f((a + b + c) // 2 + 1))


@lru_cache(maxsize=None)
def threej(a, b, c):
    """Array of all 3jm symbols; index 0 on each axis is m = -j."""
    out = np.zeros((a + 1, b + 1, c + 1))
    f = factorial
    for m1 in range(-a, a + 1, 2):
        for m2 in range(-b, b + 1, 2):
            m3 = -m1 - m2
            if abs(m3) > c:
                continue
            total = 0.0
            for t in range((a + b - c) // 2 + 1):
                d = [t, (c - b + m1) // 2 + t, (c - a - m2) // 2 + t,
                     (a + b - c) // 2 - t, (a - m1) // 2 - t, (b + m2) // 2 - t]
                if min(d) >= 0:
                    total += (-1) ** t / np.prod([float(f(n)) for n in d])
            norm = delta(a, b, c)
            for j, m in ((a, m1), (b, m2), (c, m3)):
                norm *= f((j + m) // 2) * f((j - m) // 2)
            out[(m1 + a) // 2, (m2 + b) // 2, (m3 + c) // 2] = (
                sign(a - b - m3) * sqrt(norm) * total)
    return out


@lru_cache(maxsize=None)
def sixj(a, b, c, d, e, g):
    tri = [(a, b, c), (a, e, g), (d, b, g), (d, e, c)]
    if not all(admissible(*t) for t in tri):
        return 0.0
    f = factorial
    low = [sum(t) // 2 for t in tri]
    high = [(a + b + d + e) // 2, (b + c + e + g) // 2, (a + c + d + g) // 2]
    total = 0.0
    for t in range(max(low), min(high) + 1):
        den = 1
        for n in low:
            den *= f(t - n)
        for n in high:
            den *= f(n - t)
        total += (-1) ** t * f(t + 1) / den
    return total * sqrt(np.prod([delta(*t) for t in tri]))


def ninej(a, b, c, d, e, f, g, h, i):
    """9j symbol from its definition: product of six 3jm symbols, summed over all m."""
    return float(np.einsum("abc,def,ghi,adg,beh,cfi->", threej(a, b, c),
                           threej(d, e, f), threej(g, h, i), threej(a, d, g),
                           threej(b, e, h), threej(c, f, i), optimize="greedy"))


SUBS, PATH = {}, {}
for graph, triads in TRIADS.items():
    SUBS[graph] = ",".join("".join("abcdefghijkl"[e] for e in t)
                           for t in triads) + "->"
    PATH[graph] = np.einsum_path(SUBS[graph], *[np.ones((3, 3, 3))] * 8,
                                 optimize="greedy")[0]


def contract(graph, v):
    """12j symbol from its definition: product of eight 3jm symbols, summed over all m."""
    tensors = [threej(*(v[e] for e in t)) for t in TRIADS[graph]]
    if graph == "ladder":
        # the second ends of edges k1 and j1 carry -m and (-1)^(j-m)
        for vertex, edge in ((3, 4), (7, 0)):
            phase = np.array([(-1.0) ** (v[edge] - n) for n in range(v[edge] + 1)])
            tensors[vertex] = np.flip(tensors[vertex], 1) * phase[None, :, None]
    return float(np.einsum(SUBS[graph], *tensors, optimize=PATH[graph]))


def sixj_terms(graph, v):
    """Terms of the 6j expansion, keyed by the doubled summation spin x."""
    j1, j2, j3, j4, k1, k2, k3, k4, l1, l2, l3, l4 = v
    terms = {}
    for x in range(abs(j1 - k1), j1 + k1 + 1, 2):
        prod = ((x + 1) * sixj(j1, k1, x, k2, j2, l1) * sixj(j2, k2, x, k3, j3, l2)
                * sixj(j3, k3, x, k4, j4, l3))
        if graph == "ladder":
            prod *= sign(sum(v) - x) * sixj(j4, k4, x, j1, k1, l4)
        else:
            prod *= sign(l1 - l2 + l3 - l4) * sixj(j4, k4, x, k1, j1, l4)
        if prod != 0.0:
            terms[x] = prod
    return terms


def sixj_sum(graph, v):
    return sum(sixj_terms(graph, v).values())


def ladder_rung_zero(v):
    j1, j2, j3, j4, k1, k2, k3, k4, l1, l2, l3, l4 = v
    nine = (k4, j2, l1, k3, l2, k2, l3, j3, j4)
    return sign(sum(nine)) * ninej(*nine) / sqrt((j4 + 1) * (k4 + 1))


def edge_j1_zero(graph, v):
    j1, j2, j3, j4, k1, k2, k3, k4, l1, l2, l3, l4 = v
    pair = sixj(j2, k2, k1, k3, j3, l2) * sixj(j3, k3, k1, k4, j4, l3)
    if graph == "ladder":
        s = sign(j2 + j3 + l2 + k3 + k4 + l3 + 2 * k1)
        return s * pair / sqrt((j2 + 1) * (k4 + 1))
    s = sign(k2 + k3 + l2 + k3 + k4 + l3)
    return s * pair / sqrt((j2 + 1) * (j4 + 1))


def allowed(graph, v):
    return all(admissible(*(v[e] for e in t)) for t in TRIADS[graph])


PARITIES = {g: [p for p in itertools.product((0, 1), repeat=12)
                if all(sum(p[e] for e in t) % 2 == 0 for t in TRIADS[g])]
            for g in TRIADS}


def draw(graph, zero=None):
    """Random admissible arguments with a nonzero symbol."""
    while True:
        p = random.choice(PARITIES[graph])
        v = [q + 2 * random.randint(0, 2) for q in p]
        if zero is not None:
            if p[zero]:
                continue
            v[zero] = 0
            for t in TRIADS[graph]:
                if zero in t:
                    a, b = [e for e in t if e != zero]
                    v[b] = v[a]
        if allowed(graph, v) and abs(contract(graph, v)) > 1e-6:
            return tuple(v)


# Conventions of the 3jm and 6j routines against an independent library
for a, b, c in ((3, 2, 3), (4, 3, 1)):
    table = threej(a, b, c)
    for p, q, r in itertools.product(range(a + 1), range(b + 1), range(c + 1)):
        if 2 * (p + q + r) == a + b + c:
            args = [Rational(n, 2) for n in
                    (a, b, c, 2 * p - a, 2 * q - b, 2 * r - c)]
            assert abs(table[p, q, r] - float(wigner_3j(*args))) < 1e-12
for s in ((3, 2, 3, 3, 4, 3), (4, 3, 3, 1, 2, 4), (2, 2, 2, 2, 2, 2)):
    assert abs(sixj(*s) - float(wigner_6j(*[Rational(n, 2) for n in s]))) < 1e-12

print("All quantities are dimensionless; spins are in units of hbar")
vertex_perms = np.array(list(itertools.permutations(range(8))))
GROUP = {}
for graph, expected in (("ladder", 16), ("cube", 48)):
    triads = TRIADS[graph]
    ends = [tuple(n for n in range(8) if e in triads[n]) for e in range(12)]
    adj = np.zeros((8, 8), dtype=int)
    for a, b in ends:
        adj[a, b] = adj[b, a] = 1
    assert adj.sum() == 24
    keep = np.ones(len(vertex_perms), dtype=bool)
    for a, b in ends:
        keep &= adj[vertex_perms[:, a], vertex_perms[:, b]] == 1
    index = {frozenset(pair): e for e, pair in enumerate(ends)}
    group = {tuple(index[frozenset((int(p[a]), int(p[b])))] for a, b in ends)
             for p in vertex_perms[keep]}
    GROUP[graph] = sorted(group)
    assert len(group) == int(keep.sum()) == expected
    orbits = {frozenset(g[e] for g in group) for e in range(12)}
    orbit_sizes = sorted(len(o) for o in orbits)
    assert orbit_sizes == ([4, 8] if graph == "ladder" else [12])

    # number of 4-cycles through each edge
    squares = [sum(adj[a, c] * adj[c, d] * adj[d, b] for c in range(8)
                   for d in range(8) if c != b and d != a) for a, b in ends]
    if graph == "ladder":
        assert squares == [1] * 8 + [2] * 4

    # distinct cuts with three edges, and symbols with spin 1/2 on cycles
    cuts = set()
    for mask in range(1, 255):
        cut = frozenset(e for e, (a, b) in enumerate(ends)
                        if (mask >> a & 1) != (mask >> b & 1))
        if len(cut) == 3:
            cuts.add(cut)
    assert cuts == {frozenset(t) for t in triads}
    smallest = min(abs(contract(graph, p)) for p in PARITIES[graph])
    assert len(PARITIES[graph]) == 32 and abs(smallest - 0.125) < 1e-12

    # definition against 6j expansion, then every automorphism
    dev_sum = dev_sym = 0.0
    for _ in range(40):
        v = draw(graph)
        dev_sum = max(dev_sum, abs(contract(graph, v) - sixj_sum(graph, v)))
    for _ in range(8):
        v = draw(graph)
        ref = contract(graph, v)
        for g in GROUP[graph]:
            w = tuple(v[e] for e in g)
            dev_sym = max(dev_sym, abs(contract(graph, w) - ref))
    assert dev_sum < 1e-11 and dev_sym < 1e-11

    # one zero argument on each of the twelve edges in turn
    dev_zero = 0.0
    for edge in range(12):
        for _ in range(6):
            v = draw(graph, zero=edge)
            rung = graph == "ladder" and edge >= 8
            target = 11 if rung else 0
            g = next(h for h in GROUP[graph] if h[target] == edge)
            w = tuple(v[e] for e in g)
            reduced = ladder_rung_zero(w) if rung else edge_j1_zero(graph, w)
            dev_zero = max(dev_zero, abs(contract(graph, v) - reduced))
    assert dev_zero < 1e-11
    print(f"{graph}: automorphisms = {len(group)}, edge orbits = {orbit_sizes}")
    print(f"{graph}: 4-cycles through each edge = {[int(s) for s in squares]}")
    print(f"{graph}: 3-edge cuts = {len(cuts)}, cycle-space elements = "
          f"{len(PARITIES[graph])}, smallest |symbol| on them = {smallest:.4f}")
    print(f"{graph}: max deviation, 6j sum {dev_sum:.0e}, "
          f"symmetry {dev_sym:.0e}, zero argument {dev_zero:.0e}")

# The prefactor (-1)^R for the cube: which permutations stay free of a sign?
free = set(GROUP["cube"])
for _ in range(40):
    v = draw("cube")

    def with_total_phase(u):
        return (sign(sum(u)) * sign(u[8] - u[9] + u[10] - u[11])
                * sixj_sum("cube", u))
    ref = with_total_phase(v)
    for g in GROUP["cube"]:
        val = with_total_phase(tuple(v[e] for e in g))
        assert abs(abs(val) - abs(ref)) < 1e-11
        if abs(val - ref) > 1e-9:
            free.discard(g)
assert len(free) == 16
print(f"cube with prefactor (-1)^R: sign-free permutations = {len(free)}")


def show(v):
    return " ".join(f"{n}={Rational(x, 2)}" for n, x in zip(NAMES, v))


example = (2, 3, 4, 3, 4, 3, 2, 5, 3, 1, 5, 3)
print("Example:", show(example))
for graph in TRIADS:
    assert allowed(graph, example)
    for x, term in sixj_terms(graph, example).items():
        print(f"  {graph}: term x={Rational(x, 2)}: {term:.10f}")
    direct, summed = contract(graph, example), sixj_sum(graph, example)
    assert abs(direct - summed) < 1e-12
    print(f"  {graph}: 6j sum = {summed:.10f}, 3jm contraction = {direct:.10f}")

v = (2, 3, 4, 3, 3, 2, 3, 2, 3, 3, 1, 0)
assert allowed("ladder", v)
print("Ladder, rung l4 = 0:", show(v))
nine = (v[7], v[1], v[8], v[6], v[9], v[5], v[10], v[2], v[3])
print("  9j arguments by rows:", " ".join(str(Rational(n, 2)) for n in nine))
print(f"  9j = {ninej(*nine):.10f}, phase = {sign(sum(nine))}, "
      f"root = {sqrt((v[3] + 1) * (v[7] + 1)):.10f}")
print(f"  reduced = {ladder_rung_zero(v):.10f}, "
      f"3jm contraction = {contract('ladder', v):.10f}")
assert abs(ladder_rung_zero(v) - contract("ladder", v)) < 1e-12

for graph, l4 in (("ladder", 1), ("cube", 2)):
    v = (0, 3, 4, 2, 3, 2, 3, 1, 3, 3, 4, l4)
    assert allowed(graph, v)
    print(f"{graph}, j1 = 0:", show(v))
    first = sixj(v[1], v[5], v[4], v[6], v[2], v[9])
    second = sixj(v[2], v[6], v[4], v[7], v[3], v[10])
    print(f"  6j factors A = {first:.10f}, B = {second:.10f}")
    print(f"  reduced = {edge_j1_zero(graph, v):.10f}, "
          f"3jm contraction = {contract(graph, v):.10f}")
    assert abs(edge_j1_zero(graph, v) - contract(graph, v)) < 1e-12

print("all tests passed")
```

It runs past its time limit of 60 s. Output so far:

```
All quantities are dimensionless; spins are in units of hbar
Killed
```

Diagnosis: The fault was in the program, not the physics: numpy's "greedy" contraction by default allows no intermediate array larger than the largest input. It therefore fell back to one loop over all twelve m-sums at once, up to 6^12 terms for a single symbol, and the run was killed. The 12j and 9j contractions now follow an explicit pairwise order, for the 12j first the two vertices of each rung and then the four rungs together, so the largest intermediate array has at most 6^4 elements for the 12j and 5*6^4 for the 9j. The formulas, tested quantities, sample counts and tolerances are unchanged.

Repair:

```diff
@@ -81,17 +81,21 @@
 
 
+# Explicit pairwise contraction orders keep every intermediate array small.
+NINEJ_PATH = ["einsum_path", (0, 3), (0, 4), (1, 3), (0, 2), (0, 1)]
+# first the two vertices of each rung, then the four rungs together
+RUNG_PATH = ["einsum_path", (0, 4), (0, 3), (0, 2), (0, 1), (0, 1), (0, 1), (0, 1)]
+
+
 def ninej(a, b, c, d, e, f, g, h, i):
     """9j symbol from its definition: product of six 3jm symbols, summed over all m."""
     return float(np.einsum("abc,def,ghi,adg,beh,cfi->", threej(a, b, c),
                            threej(d, e, f), threej(g, h, i), threej(a, d, g),
-                           threej(b, e, h), threej(c, f, i), optimize="greedy"))
-
-
-SUBS, PATH = {}, {}
-for graph, triads in TRIADS.items():
-    SUBS[graph] = ",".join("".join("abcdefghijkl"[e] for e in t)
-                           for t in triads) + "->"
-    PATH[graph] = np.einsum_path(SUBS[graph], *[np.ones((3, 3, 3))] * 8,
-                                 optimize="greedy")[0]
+                           threej(b, e, h), threej(c, f, i),
+                           optimize=NINEJ_PATH))
+
+
+SUBS = {graph: ",".join("".join("abcdefghijkl"[e] for e in t)
+                        for t in triads) + "->"
+        for graph, triads in TRIADS.items()}
 
 
@@ -104,5 +108,5 @@
             phase = np.array([(-1.0) ** (v[edge] - n) for n in range(v[edge] + 1)])
             tensors[vertex] = np.flip(tensors[vertex], 1) * phase[None, :, None]
-    return float(np.einsum(SUBS[graph], *tensors, optimize=PATH[graph]))
+    return float(np.einsum(SUBS[graph], *tensors, optimize=RUNG_PATH))
 
 
@@ -156,8 +160,8 @@
     while True:
         p = random.choice(PARITIES[graph])
+        if zero is not None and p[zero]:
+            continue
         v = [q + 2 * random.randint(0, 2) for q in p]
         if zero is not None:
-            if p[zero]:
-                continue
             v[zero] = 0
             for t in TRIADS[graph]:
@@ -251,12 +255,15 @@
           f"symmetry {dev_sym:.0e}, zero argument {dev_zero:.0e}")
 
+
+def with_total_phase(u):
+    """Cube symbol with its prefactor replaced by (-1)^R."""
+    return (sign(sum(u)) * sign(u[8] - u[9] + u[10] - u[11])
+            * sixj_sum("cube", u))
+
+
 # The prefactor (-1)^R for the cube: which permutations stay free of a sign?
 free = set(GROUP["cube"])
 for _ in range(40):
     v = draw("cube")
-
-    def with_total_phase(u):
-        return (sign(sum(u)) * sign(u[8] - u[9] + u[10] - u[11])
-                * sixj_sum("cube", u))
     ref = with_total_phase(v)
     for g in GROUP["cube"]:
```

The mended program passes:

```
All quantities are dimensionless; spins are in units of hbar
ladder: automorphisms = 16, edge orbits = [4, 8]
ladder: 4-cycles through each edge = [1, 1, 1, 1, 1, 1, 1, 1, 2, 2, 2, 2]
ladder: 3-edge cuts = 8, cycle-space elements = 32, smallest |symbol| on them = 0.1250
ladder: max deviation, 6j sum 1e-17, symmetry 9e-19, zero argument 4e-17
cube: automorphisms = 48, edge orbits = [12]
cube: 4-cycles through each edge = [2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2]
cube: 3-edge cuts = 8, cycle-space elements = 32, smallest |symbol| on them = 0.1250
cube: max deviation, 6j sum 7e-18, symmetry 2e-18, zero argument 7e-18
cube with prefactor (-1)^R: sign-free permutations = 16
Example: j1=1 j2=3/2 j3=2 j4=3/2 k1=2 k2=3/2 k3=1 k4=5/2 l1=3/2 l2=1/2 l3=5/2 l4=3/2
  ladder: term x=1: 0.0001825742
  ladder: term x=2: -0.0016735967
  ladder: term x=3: 0.0019474580
  ladder: 6j sum = 0.0004564355, 3jm contraction = 0.0004564355
  cube: term x=1: -0.0008366600
  cube: term x=2: -0.0003652087
  cube: term x=3: 0.0016998807
  cube: 6j sum = 0.0004980119, 3jm contraction = 0.0004980119
Ladder, rung l4 = 0: j1=1 j2=3/2 j3=2 j4=3/2 k1=3/2 k2=1 k3=3/2 k4=1 l1=3/2 l2=3/2 l3=1/2 l4=0
  9j arguments by rows: 1 3/2 3/2 3/2 3/2 1 1/2 2 3/2
  9j = 0.0260874597, phase = 1, root = 3.4641016151
  reduced = 0.0075308010, 3jm contraction = 0.0075308010
ladder, j1 = 0: j1=0 j2=3/2 j3=2 j4=1 k1=3/2 k2=1 k3=3/2 k4=1/2 l1=3/2 l2=3/2 l3=2 l4=1/2
  6j factors A = 0.0500000000, B = -0.1581138830
  reduced = -0.0027950850, 3jm contraction = -0.0027950850
cube, j1 = 0: j1=0 j2=3/2 j3=2 j4=1 k1=3/2 k2=1 k3=3/2 k4=1/2 l1=3/2 l2=3/2 l3=2 l4=1
  6j factors A = 0.0500000000, B = -0.1581138830
  reduced = -0.0022821773, 3jm contraction = -0.0022821773
all tests passed
```
